# Charge on an Isolated Conducting Strip and Its Inverse-Square-Root Edges

## Definitions and conventions

A flat conducting strip occupies $|x|<a$, $y=0$. It is infinitely long in the third direction, has zero thickness, and lies in a uniform, isotropic medium of permittivity $\varepsilon$. Its surface charge density $\sigma(x)$ is the sum over the upper and lower faces, and its charge per unit length is

$$\lambda=\int_{-a}^{a}\sigma(x)\,dx .$$

A net line charge has a logarithmic potential, which does not vanish at infinity. "Isolated" therefore means that the return charge $-\lambda$ sits far away, on a grounded coaxial cylinder of radius $R\gg a$. Up to terms of relative order $(a/R)^2$, the potential on the strip is

$$\phi(x)=-\frac{1}{2\pi\varepsilon}\int_{-a}^{a}\sigma(x')\ln\frac{|x-x'|}{R}\,dx' .$$

In the classical limit, adding carriers costs electrostatic energy and nothing else. Equilibrium then requires zero field along the strip, so $\phi(x)=V$, a constant. The result to be derived is

$$\boxed{\;\sigma(x)=\frac{\lambda}{\pi\sqrt{a^2-x^2}}\;}$$

For electrons, $\lambda$ and the potentials change sign. The numbers below are magnitudes.

## First derivation: the integral equation

Set $x=a\cos\theta$, $x'=a\cos\theta'$ with $0<\theta,\theta'<\pi$, and define $g(\theta)=\sigma\,a\sin\theta$. Since $|dx|=a\sin\theta\,d\theta$, $g$ is the charge per unit angle, and $\int_0^\pi g\,d\theta=\lambda$.

The logarithm must be written in these angles. From $\cos\theta-\cos\theta'=-2\sin\frac{\theta+\theta'}2\sin\frac{\theta-\theta'}2$ and $|1-e^{i\alpha}|=2|\sin\frac{\alpha}{2}|$,

$$|\cos\theta-\cos\theta'|=\tfrac12\,|1-e^{i(\theta+\theta')}|\,|1-e^{i(\theta-\theta')}| .$$

The real part of $\ln(1-e^{i\alpha})=-\sum_{n\ge1}e^{in\alpha}/n$ is $-\sum\cos(n\alpha)/n$. Adding the two logarithms, and using $\cos n(\theta+\theta')+\cos n(\theta-\theta')=2\cos n\theta\cos n\theta'$, gives

$$\ln|\cos\theta-\cos\theta'|=-\ln2-\sum_{n\ge1}\frac2n\cos n\theta\cos n\theta' .$$

Each cosine is thus reproduced by the kernel, up to a factor. Write

$$g(\theta)=\frac{\lambda}{\pi}\Big(1+\sum_{n\ge1}b_n\cos n\theta\Big),$$

where the first term is fixed by the total charge. With $\int_0^\pi\cos^2 n\theta'\,d\theta'=\pi/2$, the potential becomes

$$\phi=\frac{\lambda}{2\pi\varepsilon}\Big[\ln\frac{2R}{a}+\sum_{n\ge1}\frac{b_n}{n}\cos n\theta\Big].$$

It is constant if and only if every $b_n$ vanishes. Then $g=\lambda/\pi$, and $\sigma=g/(a\sin\theta)$ is the boxed result, because $a\sin\theta=\sqrt{a^2-x^2}$. The strip potential is

$$V=\frac{\lambda}{2\pi\varepsilon}\ln\frac{2R}{a}.$$

The charge is uniform in $\theta$. It is what one obtains by projecting a uniformly charged circular cylinder of radius $a$ onto its diameter.

The same expansion gives the energy per length of any distribution:

$$U=\frac12\int\sigma\phi\,dx=\frac{\lambda^2}{4\pi\varepsilon}\ln\frac{2R}{a}+\frac{\lambda^2}{8\pi\varepsilon}\sum_{n\ge1}\frac{b_n^2}{n}.$$

The last sum is never negative, so the classical density is the unique minimum among densities of finite energy. A uniform density with the same $\lambda$ lies higher by $0.1137\,\lambda^2/(4\pi\varepsilon)$. The crowding at the edges lowers the total energy, because it moves like charges apart.

## Second derivation: the field around the strip

This route does not superpose the potentials of charges. It seeks a harmonic function outside the strip that is constant on the strip and has the far field of a line charge $\lambda$.

Let $\zeta=x+iy$ and

$$\zeta=\frac a2\Big(w+\frac1w\Big),\qquad |w|>1 .$$

For given $\zeta$ the two roots $w$ have product 1. Off the strip, one of them lies outside the unit circle, and the map is one-to-one. On the circle, $w=e^{i\alpha}$ gives $\zeta=a\cos\alpha$: the upper half circle is the upper face, the lower half circle the lower face. Since $\ln|w|$ is harmonic and vanishes on the circle,

$$\phi=V-\frac{\lambda}{2\pi\varepsilon}\ln|w|$$

is constant on the strip. Far away $w\simeq2\zeta/a$, so $\phi$ falls as $-(\lambda/2\pi\varepsilon)\ln|\zeta|$, which by Gauss's law belongs to the charge $\lambda$. Setting $\phi=0$ at $|\zeta|=R$ returns the same $V$.

Now $\phi$ is the real part of $V-(\lambda/2\pi\varepsilon)\ln w$, whose derivative is $\partial_x\phi-i\partial_y\phi$. Hence

$$E_x-iE_y=\frac{\lambda}{2\pi\varepsilon}\,\frac{1}{w}\frac{dw}{d\zeta}=\frac{\lambda}{2\pi\varepsilon}\,\frac{1}{\frac a2\left(w-\frac1w\right)},$$

because $w\,d\zeta/dw=\frac a2(w-1/w)$. The square of this quantity is $\zeta^2-a^2$, so

$$E_x-iE_y=\frac{\lambda}{2\pi\varepsilon\sqrt{\zeta^2-a^2}} .$$

On the upper face, $\frac a2(w-1/w)=ia\sin\alpha=i\sqrt{a^2-x^2}$. With $1/i=-i$ this gives $E_x=0$ and $E_y=+\lambda/(2\pi\varepsilon\sqrt{a^2-x^2})$. On the lower face $\alpha$ is negative and $E_y$ changes sign. The jump in $\varepsilon E_y$ is the total surface charge,

$$\sigma=\varepsilon\,(E_y^+-E_y^-)=\frac{\lambda}{\pi\sqrt{a^2-x^2}},$$

as before. Each face carries half of it, with normal field $\sigma/2\varepsilon$. In the plane beyond the edge, $E_x=\lambda/(2\pi\varepsilon\sqrt{x^2-a^2})$.

## What each derivation assumes

Both take a thin equipotential strip, a fixed $\lambda$ and a remote return charge. Both also need finite energy. Without it, stronger edge singularities could be added that leave the strip an equipotential and carry no net charge. In the first derivation this requirement is the convergence of $\sum b_n^2/n$. In the second, let $u$ be the difference of two solutions: $\int|\nabla u|^2$ is then proportional to the difference in strip potential times the difference in charge, which is zero, so the two fields agree.

The first derivation assumes that the potential of a line element is known, here a logarithm. This kernel contains all that is assumed about the surrounding medium. The field around the strip need not be found, and the method accepts extra terms in the equilibrium condition, such as a gate or a finite density of states. The second assumes Laplace's equation around the strip and an equipotential boundary. It yields the field everywhere, but a strip whose potential varies no longer fits its boundary condition.

The second derivation also shows where the exponent comes from. Near the right edge,

$$\zeta-a=\frac a2\,\frac{(w-1)^2}{w}\simeq\frac a2(w-1)^2 ,$$

so the map doubles angles, opening the half plane outside the circle into a full plane with a cut. A smooth field in $w$ becomes an inverse-square-root field in $\zeta$. The exponent is a property of the sharp edge; the strip as a whole sets the coefficient.

## The edge law

Let $s=a-|x|$. Then $a^2-x^2=s(2a-s)$, and

$$\sigma=\frac{\lambda}{\pi\sqrt{2as}}\Big(1-\frac{s}{2a}\Big)^{-1/2}\simeq\frac{\lambda}{\pi\sqrt{2as}}\Big(1+\frac{s}{4a}\Big).$$

The density diverges, but the charge does not. As the charge is uniform in $\theta$, the fraction within $s$ of the two edges together is $\frac2\pi\arccos(1-s/a)$, which tends to zero as $\frac2\pi\sqrt{2s/a}$.

A grounded plane at distance $h\gg a$ tests how far "isolated" reaches. Its image charge adds $\frac{1}{2\pi\varepsilon}\int\sigma(x')\frac12\ln[4h^2+(x-x')^2]\,dx'$ to the potential. Expanding the logarithm leaves the position-dependent term $\frac{\lambda}{2\pi\varepsilon}\frac{x^2}{8h^2}$; the cross term in $xx'$ vanishes by symmetry. With $x^2=\frac{a^2}{2}(1+\cos2\theta)$, constancy of the potential requires $b_2/2+a^2/16h^2=0$. At fixed $\lambda$, the edge coefficient is therefore multiplied by $1+b_2=1-a^2/8h^2$.

## How the classical limit is reached

At zero temperature, a channel with a constant density of states $D$ has the quantum capacitance $C_q=e^2D$ per area. In a local description, equilibrium becomes

$$\phi+\frac{\sigma}{C_q}=\text{const},\qquad \ell\equiv\frac{2\varepsilon}{C_q},$$

and the classical limit is $\ell\to0$. This condition minimizes $U+\frac{\ell}{4\varepsilon}\int\sigma^2dx$ at fixed $\lambda$. The classical density itself makes the second term diverge logarithmically, so compare instead with trial densities $\sigma_p\propto(a^2-x^2)^{p-1/2}$, $p>0$, for which it is finite. With $\Delta U$ the excess over the classical energy, the minimizing density $\sigma_\ell$ obeys

$$\Delta U[\sigma_\ell]+\frac{\ell}{4\varepsilon}\int\sigma_\ell^2\,dx\le\Delta U[\sigma_p]+\frac{\ell}{4\varepsilon}\int\sigma_p^2\,dx .$$

The trial density has $g\propto\sin^{2p}\theta$, which approaches a constant in mean square as $p\to0$. Hence $\sum b_n^2\to0$, and $\Delta U[\sigma_p]\to0$ with it. Choosing first a small $p$ and then a small $\ell$ makes the right side as small as desired. Both terms on the left therefore vanish in the limit, and the charge weighted with any smooth function of $x$ tends to its classical value.

Numerical solutions for $\ell/a=0.04$, $0.01$ and $0.0025$ deviate from the classical density by at most 10 %, 5.8 % and 2.1 % over $|x|<0.9a$. For the smallest $\ell$, the deviation agrees to about $10^{-4}$ with the expression

$$\frac{\sigma}{\sigma_{\rm cl}}-1\simeq\frac{\ell a}{\pi(a^2-x^2)}\Big[\ln\frac{8a}{\ell}+\gamma-1-\frac xa\ln\frac{a+x}{a-x}\Big],$$

where $\gamma$ is Euler's constant. It is quoted here as a numerically tested formula, without derivation, and no later step uses it.

The edge value follows from a balance of forces. The equilibrium condition gives $E=-\phi'=\sigma'/C_q$, so $\sigma E=P'$ with the carrier pressure $P=\sigma^2/2C_q$. Multiply by $x$ and integrate by parts:

$$\int_{-a}^{a}x\sigma E\,dx=2aP(a)-\int_{-a}^{a}P\,dx .$$

The left side is also $\frac{1}{2\pi\varepsilon}\iint\sigma(x)\sigma(x')\frac{x}{x-x'}\,dx\,dx'$. Averaging with the same expression after exchange of $x$ and $x'$ replaces the fraction by $\frac12$, so the integral equals $\lambda^2/4\pi\varepsilon$. Multiplying the force balance by $2C_q=4\varepsilon/\ell$ gives

$$2a\,\sigma(a)^2-\int_{-a}^{a}\sigma^2\,dx=\frac{\lambda^2}{2\pi\varepsilon}C_q=\frac{\lambda^2}{\pi\ell}.$$

Since $\ell\int\sigma^2dx\to0$, as just shown, $\sigma(a)\to\lambda/\sqrt{2\pi a\ell}$. Within this model the divergence is cut off at a distance of order $\ell$.

## A 100 nm channel in CaF2

Take a two-dimensional semiconductor strip of width $2a=100$ nm embedded in CaF2. Any difference between the polarizability of the layer and that of the medium is neglected. This crystal is cubic, so its permittivity is isotropic; the relative value is roughly 7, and is set to 7 in the numbers below. The carriers have mass $0.5\,m_e$ and degeneracy 4, both round model values. The mean density is $5\times10^{12}$ cm$^{-2}$ (0.80 µC/cm²), or 5 electrons per nm of length, and $\lambda/2\pi\varepsilon=2.057$ V. With the return cylinder at $R=1000$ nm,

$$V=2.057\ \text{V}\times\ln\frac{2000}{50}=7.59\ \text{V}.$$

The classical density at the centre is $2/\pi$ of the mean, $3.18\times10^{12}$ cm$^{-2}$. At $s=10$ nm the edge law gives

$$\frac{5\ \text{nm}^{-1}}{\pi\sqrt{100\times10}\ \text{nm}}=0.0503\ \text{nm}^{-2}=5.03\times10^{12}\ \text{cm}^{-2},$$

and the full expression gives $5.31\times10^{12}$ cm$^{-2}$, in line with the correction $s/4a=5\,\%$. The outer 5 nm on each side, 10 % of the width, hold 28.7 % of the charge.

The density of states gives the zero-temperature values $C_q=66.9$ µF/cm² and $\ell=0.185$ nm. They apply only where $n/D$ well exceeds $kT$; on the classical profile $n/D$ passes $kT$ within 2.2 nm of the edge and $2kT$ within 0.55 nm. At the mean density $n/D=12$ meV is below $kT=26$ meV, so the gas is not degenerate there, and the local screening length at 300 K is about 0.5 nm, still much smaller than $a$. The limiting edge value is

$$\sigma(a)/e=5\times10^{12}\sqrt{\frac{2a}{\pi\ell}}\ \text{cm}^{-2}\simeq6.6\times10^{13}\ \text{cm}^{-2},$$

and the thermal pressure at 300 K lowers the numerical edge value by about 3 %. This number is a property of the local model and not a prediction for a channel, because $\ell$ is shorter than both the layer thickness (roughly 0.6 nm) and the electron length $1/k_F$, which is 2.5 nm at the mean density and 0.7 nm at the edge value. Moreover, $C_q=e^2D$ describes non-interacting carriers. Here $r_s\approx3.4$ at the mean density, and the first-order exchange contribution to $d\mu/dn$ of a thin layer is opposite in sign and comparable in size: about $-0.9$ times the kinetic term at the mean density and 300 K, and about $-0.6$ times at the edge value.

A self-consistent Hartree calculation with hard walls at the edges, without exchange and correlation, replaces the divergence by a peak of about $2.3\times10^{13}$ cm$^{-2}$ located about 1.1 nm inside (the 0.2 nm grid of the output below places it at 1.2 nm). At $s=2$, 5, 10 and 20 nm its density is 1.43, 1.11, 1.06 and 1.04 times the classical one; the first value rises to 1.44 on a finer discretization. A classical strip with the same charge but $a=49$ nm would give 1.42, 1.12, 1.06 and 1.03. In this example, the Hartree density at these points is thus close to that of a classical strip with each edge moved inward by 1 nm. The calculation includes the hard wall, the finite density of states and the temperature together, so the shift cannot be assigned to any one of them. These values belong to a layer of zero thickness without exchange. Spreading the charge over 0.6 nm raises the peak to about $2.45\times10^{13}$ cm$^{-2}$ and changes the four ratios to 1.50, 1.10, 1.05 and 1.03. Adding local first-order exchange as well, still without correlation, gives about $2.8\times10^{13}$ cm$^{-2}$ and 1.62, 1.07, 1.03 and 1.02, which no longer match the 1 nm shift.

The classical normal field $\sigma/2\varepsilon$ would reach a breakdown field of roughly 10 MV/cm at $s=0.04$ nm, below atomic size, where the classical law has no meaning. At the Hartree peak it is about 3 MV/cm; with the in-plane component, 2.4 MV/cm at the wall, the total field reaches about 3.7 MV/cm. Electrons could also tunnel outwards in the plane. There the classical potential drop is $2.057\ \text{V}\times\operatorname{arccosh}(1+s/a)$, with $s$ now measured outwards, and it reaches a barrier of roughly 3 eV after roughly 60 nm. The tunnelling exponent for the free electron mass is roughly 600, so this direct path is negligible.

A gate much closer than the channel is wide breaks the assumption of isolation. For a grounded plane 10 nm away in the same medium, at fixed total charge, the calculated edge coefficient falls to 0.63 of its isolated value, and the centre density rises from 0.64 to 0.85 of the mean. The far-gate expansion does not apply at this distance. The inverse-square-root form survives only close to the edge: the ratio to the isolated profile departs from its edge value by 10 % at $s\approx2$ nm and by 25 % at $s\approx5$ nm, a range in which the quantum corrections above are already large. Most of the channel becomes more uniform. The numerical output below lists the remaining values.

## Table of computed values

```
max deviation numeric/classical: 6.0e-05
numerical edge exponent: -0.4959
uniform-density excess energy: 0.1137 lam^2/(4 pi eps)
ell/a=0.04: max dev (|x|<0.9a) 0.1002, excess energy 1.07e-02
ell/a=0.01: max dev (|x|<0.9a) 0.0575, excess energy 2.99e-03
ell/a=0.0025: max dev (|x|<0.9a) 0.0210, excess energy 7.79e-04
deviation formula, ell/a=0.0025, x=0.9a: 0.0209
max error of that formula for |x|<0.9a: 1.1e-04
relative permittivity (rough): 7
channel mass 0.5 m_e, degeneracy 4, T 300 K
strip width: 100 nm; cylinder radius: 1000 nm
mean density: 5.00 e12 cm^-2
mean charge: 0.801 uC/cm2
electrons per length: 5.00 nm^-1
lam/(2 pi eps): 2.057 V
voltage to cylinder: 7.59 V
capacitance per length: 105.6 pF/m
classical centre density: 3.18 e12 cm^-2
s=2 nm: classical 11.37 e12 cm^-2, edge law 11.25
s=5 nm: classical 7.30 e12 cm^-2, edge law 7.12
s=10 nm: classical 5.31 e12 cm^-2, edge law 5.03
s=20 nm: classical 3.98 e12 cm^-2, edge law 3.56
charge within 5 nm of edges: 28.7 %
normal field, centre: 0.411 MV/cm
normal field, s=5 nm: 0.944 MV/cm
density of states: 4.177e+14 eV^-1 cm^-2
quantum capacitance: 66.9 uF/cm2
screening length ell: 0.185 nm
edge density, formula: 65.5 e12 cm^-2
edge density, numeric T=0: 65.7 e12 cm^-2
edge density, numeric 300 K: 63.5 e12 cm^-2
normal field at that edge, T=0: 8.50 MV/cm
kT: 25.85 meV; mean n/D: 11.97 meV
1/k_F at mean density: 2.52 nm
layer thickness (rough): 0.6 nm
Hartree peak density, 0.2 nm grid: 22.9 e12 cm^-2
Hartree peak density, 0.25 nm grid: 22.8 e12 cm^-2
Hartree peak distance from edge: 1.2 nm
normal field at Hartree peak: 3.0 MV/cm
Hartree/classical at s=2 nm: 1.432
Hartree/classical at s=5 nm: 1.109
Hartree/classical at s=10 nm: 1.061
Hartree/classical at s=20 nm: 1.040
gate distance: 10 nm
gated/isolated edge coefficient: 0.627
centre/mean density: isolated 0.637, gated 0.854
breakdown field (rough): 10 MV/cm
classical field reaches it at s: 0.042 nm
barrier (rough): 3 eV; tunnel length: 63.3 nm
tunnelling exponent: 575
```
